# Short-Range Self-Trapping: A Barrier in Three Dimensions, None in One: a program that tests the result

```python
"""Self-trapping of one carrier by short-range lattice coupling.

Result under test: with E[psi] = J*K - B*P (K = sum of squared bond
differences, P = sum psi^4, sum psi^2 = 1) a 3D carrier must climb at least
4 J^3/B^2 to reach a trapped state below the band edge; in 1D the energy can
fall all the way from the free state.
J: transfer energy, B: relaxation energy of a carrier held on one site,
a: site spacing. Lattice work uses J = a = 1 and b = B/J.
A stationary state solves (lam + kinetic) q = q^3, with sum q^2 = 2 b;
lam is the depth of the carrier level below the band edge.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize
from scipy.sparse import csc_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import i0e, i1e


def site_radius(shape):
    axes = [np.fft.fftfreq(n, 1.0 / n) for n in shape]
    grids = np.meshgrid(*axes, indexing="ij")
    return np.sqrt(sum(g * g for g in grids))


def stationary(lam, shape, start=None, tolerance=1e-10):
    """Positive site-centred solution by a norm-stabilized iteration."""
    dim = len(shape)
    symbol = lam
    for i, n in enumerate(shape):
        freq = np.fft.rfftfreq(n) if i == dim - 1 else np.fft.fftfreq(n)
        form = [1] * dim
        form[i] = -1
        symbol = symbol + (2 - 2 * np.cos(2 * np.pi * freq)).reshape(form)
    q = np.exp(-np.sqrt(lam) * site_radius(shape)) if start is None else start
    operator_q = irfftn(symbol * rfftn(q), s=shape)
    for _ in range(1500):
        cube = q * q * q
        factor = np.sum(q * operator_q) / np.sum(q * cube)
        source = factor**1.5 * cube
        new = irfftn(rfftn(source) / symbol, s=shape)
        change = np.max(np.abs(new - q)) / np.max(np.abs(new))
        q, operator_q = new, source
        if change < tolerance:
            return q
    raise RuntimeError("stationary state not converged")


def axis_gradients(psi):
    return np.array([np.sum((np.roll(psi, 1, i) - psi) ** 2)
                     for i in range(psi.ndim)])


def parts(psi):
    return float(np.sum(axis_gradients(psi))), float(np.sum(psi**4))


def minus_laplacian(psi):
    out = 2 * psi.ndim * psi
    for i in range(psi.ndim):
        out = out - np.roll(psi, 1, i) - np.roll(psi, -1, i)
    return out


def relax(psi, b, steps, dt):
    """Steepest descent of K - b*P at fixed norm."""
    psi = psi / np.sqrt(np.sum(psi**2))
    for _ in range(steps):
        psi = psi - dt * (minus_laplacian(psi) - 2 * b * psi * psi * psi)
        psi = psi / np.sqrt(np.sum(psi * psi))
    return psi


class Wedge:
    """Cubic lattice reduced by symmetry to sites x >= y >= z >= 0."""

    def __init__(self, reach):
        self.sites = [(x, y, z) for x in range(reach + 1)
                      for y in range(x + 1) for z in range(y + 1)]
        self.index = {s: i for i, s in enumerate(self.sites)}
        self.copies = np.array([{1: 1, 2: 3, 3: 6}[len(set(s))]
                                * 2 ** sum(c > 0 for c in s)
                                for s in self.sites], float)
        rows, cols, vals = [], [], []
        for i, s in enumerate(self.sites):
            rows.append(i)
            cols.append(i)
            vals.append(6.0)
            for axis in range(3):
                for step in (-1, 1):
                    n = list(s)
                    n[axis] += step
                    key = tuple(sorted((abs(c) for c in n), reverse=True))
                    if key in self.index:
                        rows.append(i)
                        cols.append(self.index[key])
                        vals.append(-1.0)
        size = len(self.sites)
        self.kinetic = csc_matrix((vals, (rows, cols)), shape=(size, size))

    def norm(self, q):
        return float(np.sum(self.copies * q * q))

    def parts(self, q):
        n = self.norm(q)
        kin = np.sum(self.copies * q * (self.kinetic @ q)) / n
        return float(kin), float(np.sum(self.copies * q**4) / n**2)

    def solve(self, q, lam, centre=None, norm=None):
        """Newton solution at fixed central amplitude or fixed norm."""
        q = q.copy()
        for _ in range(40):
            residual = self.kinetic @ q + lam * q - q**3
            factors = splu((self.kinetic + diags(lam - 3 * q * q)).tocsc())
            x, y = factors.solve(-residual), factors.solve(q)
            if norm is None:
                dlam = (x[0] - (centre - q[0])) / y[0]
            else:
                w = self.copies * q
                dlam = (w @ x - (norm - self.norm(q)) / 2) / (w @ y)
            dq = x - dlam * y
            q, lam = q + dq, lam + dlam
            if np.max(np.abs(dq)) < 1e-9:
                return q, lam
        raise RuntimeError("Newton iteration not converged")

    def transfer(self, q, other):
        out = np.zeros(len(other.sites))
        for s, value in zip(self.sites, q):
            if s in other.index:
                out[other.index[s]] = value
        return out

    def full_grid(self, q, n):
        axis = np.abs(np.fft.fftfreq(n, 1.0 / n)).astype(int)
        xyz = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
        xyz = np.sort(xyz.reshape(-1, 3), axis=1)[:, ::-1]
        top = max(max(s) for s in self.sites) + 1
        table = np.zeros((max(top, n),) * 3)
        for s, value in zip(self.sites, q):
            table[s] = value
        return table[xyz[:, 0], xyz[:, 1], xyz[:, 2]].reshape(n, n, n)


# ---- Length scaling: stretched functions integrated directly ----
radius = np.linspace(0, 60, 30001)


def stretched_parts(dim, length):
    x = radius / length
    f = (1 + x * x) * np.exp(-x * x)
    weight = 2 * np.ones_like(radius) if dim == 1 else 4 * np.pi * radius**2
    norm = trapezoid(weight * f * f, radius)
    slope = np.gradient(f, radius, edge_order=2)
    kin = trapezoid(weight * slope**2, radius) / norm
    return kin, trapezoid(weight * f**4, radius) / norm**2


lengths = np.geomspace(0.8, 12, 250)
scan = {}
for dim, strength in ((1, 1.0), (3, 60.0)):
    T, P1 = stretched_parts(dim, 1.0)
    V = strength * P1
    direct = []
    for length in lengths:
        kin, quartic = stretched_parts(dim, length)
        direct.append(kin - strength * quartic)
    direct = np.array(direct)
    law = T / lengths**2 - V / lengths**dim
    size = T / lengths**2 + V / lengths**dim
    assert np.max(np.abs(direct - law) / size) < 1e-4
    scan[dim] = (T, V, direct)
T3, V3, E3 = scan[3]
top = int(np.argmax(E3))
assert 0 < top < len(lengths) - 1
assert abs(E3[top] / (4 * T3**3 / (27 * V3**2)) - 1) < 2e-3
assert abs(lengths[top] / (1.5 * V3 / T3) - 1) < 0.02
T1, V1, E1 = scan[1]
bottom = int(np.argmin(E1))
assert 0 < bottom < len(lengths) - 1
assert np.all(np.diff(E1[bottom:]) > 0) and E1[-1] < 0
assert abs(E1[bottom] / (-V1**2 / (4 * T1)) - 1) < 2e-3

# ---- Best continuum shape in 3D, u = r*Q on a radial grid ----
h = 0.005
r = h * np.arange(1, 3600)
band = np.zeros((3, r.size))
band[0, 1:] = band[2, :-1] = -1 / h**2
band[1] = 2 / h**2 + 1
u = 3 * r * np.exp(-r)
pad = np.concatenate(([0.0], u, [0.0]))
operator_u = u - np.diff(pad, 2) / h**2
for _ in range(300):
    cubic = u**3 / r**2
    factor = np.sum(u * operator_u) / np.sum(u * cubic)
    operator_u = factor**1.5 * cubic
    u = solve_banded((1, 1), band, operator_u)
pad = np.concatenate(([0.0], u, [0.0]))
N0 = 4 * np.pi * h * np.sum(u**2)
K0 = 4 * np.pi * np.sum(np.diff(pad) ** 2) / h
P0 = 4 * np.pi * h * np.sum(u**4 / r**2)
assert abs(K0 / N0 - 3) < 5e-3 and abs(P0 / N0 - 4) < 5e-3
best_ratio = P0 / (np.sqrt(N0) * K0**1.5)
coefficient = 4 / (27 * best_ratio**2)
assert abs(coefficient / (N0**2 / 4) - 1) < 5e-3
assert P1 / T3**1.5 < best_ratio < 3**-1.5

# Lattice solutions must approach the same norm once their core is wide.
wide = []
for lam, n in ((0.01, 90), (0.02, 64)):
    scaled = np.sqrt(lam) * site_radius((n,) * 3)
    guess = np.sqrt(lam) * np.interp(scaled, r, u / r)
    q = stationary(lam, (n,) * 3, guess, 1e-5)
    wide.append(np.sqrt(lam) * np.sum(q * q))
N0_lattice = 2 * wide[0] - wide[1]
assert abs(N0_lattice / N0 - 1) < 0.05  # finite box and extrapolation error

# ---- Example: rough parameters of a hole in SiO2 ----
a_nm, J, B = 0.28, 0.25, 2.0
eps_fast, eps_static = 2.1, 3.9
phonon, field_MV_cm, temperature = 0.13, 5.0, 300.0
b = B / J
target = 2 * b

# Follow the localized state from strong to weak central amplitude.
small, large = Wedge(16), Wedge(28)
lam = target
q = np.zeros(len(small.sites))
q[0] = np.sqrt(lam + 6)
q[1] = q[0] / (lam + 6)
centre = q[0]
trap_start = pass_start = None
q, lam = small.solve(q, lam, centre=centre)
previous = (q, lam, small.norm(q))
assert previous[2] > target
while pass_start is None:
    centre -= 0.05
    assert centre > 0.5
    q, lam = small.solve(q, lam, centre=centre)
    norm = small.norm(q)
    if (previous[2] - target) * (norm - target) <= 0:
        part = (target - previous[2]) / (norm - previous[2])
        found = (previous[0] + part * (q - previous[0]),
                 previous[1] + part * (lam - previous[1]))
        if trap_start is None:
            trap_start = found
        else:
            pass_start = found
    previous = (q, lam, norm)
q_trap, lam_trap = small.solve(*trap_start, norm=target)
q_pass, lam_pass = small.solve(*pass_start, norm=target)
q_pass, lam_pass = large.solve(small.transfer(q_pass, large), lam_pass,
                               norm=target)
assert np.min(q_pass) > -1e-9 and lam_pass > 0 and lam_trap > lam_pass
K_pass, P_pass = large.parts(q_pass)
K_trap, P_trap = small.parts(q_trap)
E_pass, E_trap = K_pass - b * P_pass, K_trap - b * P_trap
distance2 = np.array([x * x + y * y + z * z for x, y, z in large.sites])
rms = np.sqrt(np.sum(large.copies * q_pass**2 * distance2) / target)
p_pass, p_trap = q_pass[0] ** 2 / target, q_trap[0] ** 2 / target
assert E_trap < 0 < E_pass and K_trap > 27 / b**2 and K_trap > K_pass
assert E_pass >= 4 / b**2

# The gradient inequality on varied trial states.
rng = np.random.default_rng(4)
site = np.arange(24) - 12
largest_ratio = 0.0
for trial in range(300):
    w = rng.uniform(0.3, 2.5, 3)
    shifts = rng.uniform(-0.5, 0.5, 3)
    fx, fy, fz = [np.exp(-np.abs((site - s) / v) ** rng.uniform(0.8, 2))
                  for s, v in zip(shifts, w)]
    psi = fx[:, None, None] * fy[None, :, None] * fz[None, None, :]
    if trial % 3 == 0:
        psi = psi * (1 + 0.5 * rng.standard_normal(psi.shape))
    psi[0], psi[:, 0], psi[:, :, 0] = 0, 0, 0
    psi = psi / np.sqrt(np.sum(psi**2))
    K, P = parts(psi)
    largest_ratio = max(largest_ratio, P / np.sqrt(np.prod(axis_gradients(psi))))
assert largest_ratio <= 1

# Both sides of the pass: a sharper start collapses, a flatter one spreads.
psi_pass = np.abs(large.full_grid(q_pass, 32))
psi_pass = psi_pass / np.sqrt(np.sum(psi_pass**2))
sharp = relax(psi_pass**1.15, b, 1300, 0.1)
flat = relax(psi_pass**0.85, b, 1300, 0.1)
K, P = parts(sharp)
assert abs(K - b * P - E_trap) < 1e-4
K, P = parts(flat)
E_flat = K - b * P
assert abs(E_flat) < 0.1 * E_pass and np.max(flat**2) < 0.01


# Lowest energy at the central density of the pass, without imposed symmetry.
def fixed_centre(flat_phi):
    phi = flat_phi.reshape(32, 32, 32).copy()
    phi[0, 0, 0] = 0
    scale = np.sqrt((1 - p_pass) / np.sum(phi * phi))
    rest = scale * phi
    psi = rest.copy()
    psi[0, 0, 0] = np.sqrt(p_pass)
    kinetic = minus_laplacian(psi)
    cube = psi * psi * psi
    energy = np.sum(psi * kinetic) - b * np.sum(psi * cube)
    grad = 2 * kinetic - 4 * b * cube
    grad[0, 0, 0] = 0
    grad = scale * (grad - rest * np.sum(rest * grad) / (1 - p_pass))
    return energy, grad.ravel(), psi


grid_radius = site_radius((32, 32, 32))
constrained = []
for decay in (0.12, 0.2, 0.3):
    guess = np.exp(-decay * grid_radius) / (1 + grid_radius)
    guess = guess * (1 + 0.3 * rng.uniform(-1, 1, guess.shape))
    guess = guess / np.sqrt(np.sum(guess**2))
    fit = minimize(lambda v: fixed_centre(v)[:2], guess.ravel(), jac=True,
                   method="L-BFGS-B",
                   options={"maxiter": 400, "ftol": 1e-10, "gtol": 1e-6})
    if np.argmax(fixed_centre(fit.x)[2] ** 2) == 0:
        constrained.append(fit.fun)
assert constrained
E_constrained = min(constrained)
assert abs(E_constrained / E_pass - 1) < 0.01  # periodic box of 32 sites


# Deformation of one site only: elastic cost plus lowest carrier level.
def green(lam, weak=1.0, neighbour=False):
    def integrand(s):
        t = s * s
        first = i1e(2 * t) if neighbour else i0e(2 * t)
        return (2 * s * np.exp(-lam * t) * first * i0e(2 * t)
                * i0e(2 * weak * t))
    return quad(integrand, 0, np.inf, limit=300)[0]


levels = np.linspace(0, 0.7, 71) ** 2
critical_depth = 1 / green(0.0)
one_site_top = max(1 / (4 * b * green(x) ** 2) - x for x in levels)
two_site_top = max(2 / (4 * b * (green(x) + green(x, neighbour=True)) ** 2) - x
                   for x in levels)
aniso_top = max(1 / (4 * b * green(x, weak=0.5) ** 2) - x for x in levels)
assert one_site_top >= E_pass and two_site_top >= E_pass

# ---- One dimension ----
q = stationary(0.01, (400,))
norm_1d = np.sum(q**2)
K, P = parts(q / np.sqrt(norm_1d))
b_weak = norm_1d / 2
E_weak = K - b_weak * P
assert abs(E_weak / (-b_weak**2 / 12) - 1) < 0.01
ring = 400
start = 1 + 0.01 * np.cos(2 * np.pi * np.arange(ring) / ring)
start = start / np.sqrt(np.sum(start**2))
K, P = parts(start)
E_start_1d = K - b * P
chain = relax(start, b, 12000, 0.05)
K, P = parts(chain)
E_chain = K - b * P
assert E_chain < 2 - b and np.max(chain**2) > 0.9

# ---- Neglected effects for the example ----
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm
polar_unit = 0.5 * coulomb / a_nm * (1 / eps_fast - 1 / eps_static)
distance = site_radius((64, 64, 64))
cell_radius = (3 / (4 * np.pi)) ** (1 / 3)
distance[0, 0, 0] = 5 * cell_radius / 6  # uniform charge in one cell
kernel = rfftn(1 / distance)


def polar_energy(density_32):
    density = np.zeros((64, 64, 64))
    density[:32, :32, :32] = density_32
    potential = irfftn(kernel * rfftn(density), s=density.shape)
    return polar_unit * np.sum(density * potential)


line = np.arange(32) - 16
short_path, polar_path = [], []
for width in np.geomspace(3.5, 0.2, 45):
    g = np.exp(-(line / (2 * width)) ** 2)
    psi = g[:, None, None] * g[None, :, None] * g[None, None, :]
    psi = psi / np.sqrt(np.sum(psi**2))
    K, P = parts(psi)
    short_path.append(J * K - B * P)
    polar_path.append(polar_energy(psi**2))
short_path, polar_path = np.array(short_path), np.array(polar_path)
assert short_path.max() >= J * E_pass
total_path = short_path - polar_path
climb = np.max(total_path - np.minimum.accumulate(total_path))
critical_share = np.max(short_path / polar_path)
polar_at_pass = polar_energy(np.fft.fftshift(psi_pass**2))
kB = sc.k / sc.e
mass = sc.hbar**2 / (2 * J * sc.e * (a_nm * 1e-9) ** 2) / sc.m_e
field_drop = field_MV_cm * 0.1 * rms * a_nm  # 1 MV/cm = 0.1 V/nm

print("GENERAL RESULTS")
print(f"Norm N0 of best 3D continuum shape: {N0:.3f}")
print(f"N0 extrapolated from lattice: {N0_lattice:.2f}")
print(f"Gradient/norm and quartic/norm: {K0/N0:.4f}, {P0/N0:.4f}")
print(f"Continuum barrier / (J^3/B^2): {coefficient:.2f}")
print(f"Largest P/(Dx Dy Dz) in trials: {largest_ratio:.4f}")
print(f"1D weak coupling B/J: {b_weak:.4f}")
print(f"1D energy/J, lattice: {E_weak:.6f}")
print(f"1D energy/J, -B^2/(12 J^2): {-b_weak**2/12:.6f}")
print("EXAMPLE INPUTS (rough, hole in SiO2)")
print(f"Site spacing: {a_nm:.2f} nm")
print(f"Transfer J: {J:.2f} eV; band width 12J: {12*J:.2f} eV")
print(f"Short-range relaxation energy B: {B:.2f} eV")
print(f"Ratio B/J: {b:.2f}")
print(f"Band mass: {mass:.2f} electron masses")
print("SHORT-RANGE MODEL, 3D")
print(f"Rigorous lower bound 4J^3/B^2: {4*J/b**2:.4f} eV")
print(f"Energy of lattice pass found: {J*E_pass:.4f} eV")
print(f"Energy of lattice pass found: {J*E_pass*sc.e/sc.k:.0f} K")
print(f"Minimum at same central density: {J*E_constrained:.4f} eV")
print(f"Continuum formula for barrier: {J*coefficient/b**2:.4f} eV")
print(f"One-site deformation path top: {J*one_site_top:.4f} eV")
print(f"Two-site deformation path top: {J*two_site_top:.4f} eV")
print(f"Critical one-site well depth: {J*critical_depth:.4f} eV")
print(f"Carrier level depth at pass: {J*lam_pass:.4f} eV")
print(f"K at pass and trapped: {K_pass:.4f}, {K_trap:.4f}")
print(f"Central density, pass and trapped: {p_pass:.4f}, {p_trap:.4f}")
print(f"Rms radius at pass: {rms*a_nm:.4f} nm")
print(f"Trapped energy: {J*E_trap:.4f} eV")
print(f"Energy after spreading: {J*E_flat:.5f} eV")
print("SAME J AND B ON A CHAIN, 1D")
print(f"Ring length: {ring} sites")
print(f"Nearly uniform start energy: {J*E_start_1d:.5f} eV")
print(f"Energy after relaxation: {J*E_chain:.4f} eV")
print(f"Central density after relaxation: {np.max(chain**2):.4f}")
print("NEGLECTED EFFECTS")
print(f"Dielectric constants: {eps_fast:.1f}, {eps_static:.1f}")
print(f"Polar energy at the pass: {polar_at_pass:.4f} eV")
print(f"Gaussian path top, no polar part: {short_path.max():.4f} eV")
print(f"Widest Gaussian sampled, with polar part: {total_path.max():.4f} eV")
print(f"Rise from trapped minimum to path end, with polar part: {climb:.4f} eV")
print(f"Path end, with polar part: {total_path[-1]:.4f} eV")
print(f"Polar share that cancels path top: {critical_share:.3f}")
print(f"Thermal energy at {temperature:.0f} K: {kB*temperature:.4f} eV")
print(f"Phonon energy (rough): {phonon:.2f} eV")
print(f"Tunnelling crossover if barrier frequency = phonon frequency: {phonon/(2*np.pi*kB):.0f} K")
print(f"Field: {field_MV_cm:.1f} MV/cm")
print(f"Field energy over rms radius: {field_drop:.4f} eV")
print(f"One-site path top, J halved on one axis: {J*aniso_top:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
GENERAL RESULTS
Norm N0 of best 3D continuum shape: 18.896
N0 extrapolated from lattice: 18.97
Gradient/norm and quartic/norm: 3.0002, 4.0002
Continuum barrier / (J^3/B^2): 89.27
Largest P/(Dx Dy Dz) in trials: 0.4047
1D weak coupling B/J: 0.1998
1D energy/J, lattice: -0.003331
1D energy/J, -B^2/(12 J^2): -0.003327
EXAMPLE INPUTS (rough, hole in SiO2)
Site spacing: 0.28 nm
Transfer J: 0.25 eV; band width 12J: 3.00 eV
Short-range relaxation energy B: 2.00 eV
Ratio B/J: 8.00
Band mass: 1.94 electron masses
SHORT-RANGE MODEL, 3D
Rigorous lower bound 4J^3/B^2: 0.0156 eV
Energy of lattice pass found: 0.1174 eV
Energy of lattice pass found: 1363 K
Minimum at same central density: 0.1174 eV
Continuum formula for barrier: 0.3487 eV
One-site deformation path top: 0.1298 eV
Two-site deformation path top: 0.1617 eV
Critical one-site well depth: 0.9892 eV
Carrier level depth at pass: 0.0217 eV
K at pass and trapped: 1.0265, 5.2069
Central density, pass and trapped: 0.2485, 0.9741
Rms radius at pass: 0.7310 nm
Trapped energy: -0.5963 eV
Energy after spreading: -0.00006 eV
SAME J AND B ON A CHAIN, 1D
Ring length: 400 sites
Nearly uniform start energy: -0.00500 eV
Energy after relaxation: -1.5313 eV
Central density after relaxation: 0.9921
NEGLECTED EFFECTS
Dielectric constants: 2.1, 3.9
Polar energy at the pass: 0.3125 eV
Gaussian path top, no polar part: 0.2067 eV
Widest Gaussian sampled, with polar part: -0.0767 eV
Rise from trapped minimum to path end, with polar part: 0.0679 eV
Path end, with polar part: -1.5989 eV
Polar share that cancels path top: 0.472
Thermal energy at 300 K: 0.0259 eV
Phonon energy (rough): 0.13 eV
Tunnelling crossover if barrier frequency = phonon frequency: 240 K
Field: 5.0 MV/cm
Field energy over rms radius: 0.3655 eV
One-site path top, J halved on one axis: 0.0840 eV
ALL CHECKS PASSED
```
